Internal oxidation with immobile solute: error of the quasi-steady depth law

**Result**

Oxygen diffuses into a dilute alloy and is captured by a solute that doesn't move. Let s be the mole fraction of dissolved oxygen at the surface divided by the mole fraction of oxygen that the solute can bind. The quasi-steady law gives the depth of the oxidized layer as

X_q = √(2sDt),

where D is the oxygen diffusivity and t the time. The exact moving-front solution gives a smaller depth X, with

X_q/X = 1 + s/6 − 13s²/360 + O(s³).

Within the model, the overestimate relative to the exact depth is also bounded for every positive s:

0 < X_q/X − 1 < s/6.

**Model**

The alloy fills x > 0 and holds solute B at mole fraction N_B. Each B atom binds ν oxygen atoms, so

s = N_s/(νN_B),

where N_s is the fixed oxygen mole fraction at the surface. Capture is immediate and complete. A sharp front at X(t) therefore separates a layer with no free solute from alloy with no oxygen. D is constant, and no oxide scale forms on the surface. The oxygen mole fraction N(x,t) obeys

∂N/∂t = D ∂²N/∂x² for 0 < x < X,
N(0,t) = N_s, N(X,t) = 0, X(0) = 0.

All oxygen that reaches the front is captured there:

−D ∂N/∂x at x = X equals νN_B dX/dt. (1)

**Back-of-envelope argument**

If the front moves slowly, the profile is nearly the straight line N = N_s(1 − x/X). Its flux is DN_s/X, and (1) gives X dX/dt = sD, hence X² = 2sDt. This is the quasi-steady law.

A straight line carries the same flux at every depth. Yet the layer must also fill with dissolved oxygen as it grows, so less oxygen reaches the front than enters at the surface. For the straight profile

∂N/∂t = N_s (x/X²) dX/dt.

The flux J falls with depth by the amount left behind:

J(x) = J(0) − N_s (x²/2X²) dX/dt.

The average of J over the layer is fixed by the end values of N, because ∫₀ˣ J dx taken up to x = X is D[N(0) − N(X)] = DN_s. The average of x²/2X² is 1/6, so

DN_s/X = J(0) − (N_s/6) dX/dt.

At the front x²/2X² = 1/2. Eliminating J(0) gives

J(X) = DN_s/X + (1/6 − 1/2) N_s dX/dt = DN_s/X − (N_s/3) dX/dt.

Setting J(X) = νN_B dX/dt and dividing by νN_B,

(1 + s/3) X dX/dt = sD, so X² = 2sDt/(1 + s/3).

Thus X_q/X ≈ √(1 + s/3) ≈ 1 + s/6. The straight profile was assumed here; the exact solution shows what that costs.

**Exact solution**

The problem contains no fixed length, so we try X = 2γ√(Dt) with constant γ. The error function of x/(2√(Dt)) solves the diffusion equation, and the two boundary values fix

N/N_s = 1 − erf(x/2√(Dt))/erf γ.

Since d(erf w)/dw = (2/√π) exp(−w²), the flux at the front is

−D ∂N/∂x = N_s √(D/t) exp(−γ²)/(√π erf γ).

The front speed is dX/dt = γ√(D/t). Putting both into (1), cancelling √(D/t) and dividing by νN_B,

s exp(−γ²)/(√π erf γ) = γ,

√π γ exp(γ²) erf γ = s. (2)

The left side rises steadily from zero without limit, so each s > 0 has one root.

**Why the error has one sign and a bound**

Multiply the diffusion equation by x and integrate over the layer. Because N(X) = 0, the moving upper limit adds nothing, and integration by parts gives

d/dt ∫xN dx = D[x ∂N/∂x]₀ˣ − D∫(∂N/∂x) dx,

with the bracket taken between x = 0 and x = X. By (1), the bracket term is −νN_B X dX/dt. The last term is +DN_s. Hence

d/dt [∫xN dx + νN_B X²/2] = DN_s.

Now set z = x/X and define m = ∫₀¹ z (N/N_s) dz, which is constant in time because the profile depends on z alone. Then ∫xN dx = N_s X² m. Integrating from t = 0 and dividing by νN_B/2,

X²(1 + 2sm) = 2sDt, so (X_q/X)² = 1 + 2sm. (3)

This is exact within the model. The quasi-steady law drops the term 2sm, which comes from dissolved oxygen weighted by its depth.

In terms of z the profile is 1 − erf(γz)/erf γ. Its second derivative, 4γ³z exp(−γ²z²)/(√π erf γ), is positive for z > 0. The profile therefore lies below the chord 1 − z, for which m = 1/2 − 1/3 = 1/6. It is also positive inside the layer, so 0 < m < 1/6 and

1 < X_q/X < √(1 + s/3) < 1 + s/6.

The oxygen budget shows why the weight matters. The surface flux is N_s√(D/t)/(√π erf γ), and its time integral is 2N_s√(Dt)/(√π erf γ). Dividing by the captured amount νN_B·2γ√(Dt) and using (2),

total uptake/captured oxygen = s/(√π γ erf γ) = exp(γ²) ≈ 1 + s/2.

Dissolved oxygen is thus about s/2 of the captured amount. Its mean depth is about X/3 for a straight profile, against X/2 for captured oxygen. The correction to X² is therefore (s/2)(2/3) = s/3, and the correction to X is half of that.

**Next order and large s**

Let u = γ². The series of the two functions in (2) give

s = 2u(1 − u/3 + u²/10 + …)(1 + u + u²/2 + …)
 = 2u(1 + 2u/3 + 4u²/15 + …).

Since X_q/X = √(s/2)/γ, the bracket in the last line is (X_q/X)². To invert, put u = s/2 + as² + …. The s² terms require 2a + (4/3)(1/4) = 0, so a = −1/6. Then

(X_q/X)² = 1 + (2/3)(s/2 − s²/6) + (4/15)(s²/4) + …
 = 1 + s/3 − 2s²/45 + ….

The square root is 1 + (1/2)(s/3 − 2s²/45) − (1/8)(s/3)² + …, whose s² coefficient is −1/45 − 1/72 = −13/360.

At s = 0.1 the overestimate is 1.63%, against s/6 = 1.67%. At s = 1 it is 14.0% against 16.7%, and at s = 3 it is 34% against 50%. There s/6 remains a bound but is no longer a good estimate.

A fixed-grid calculation that contained diffusion and capture, but neither (1) nor (2), gave overestimates of 1.64% at s = 0.1 and 4.71% at s = 0.3. These runs used 100 and 150 cells across the layer. Near those counts the grid error is about 0.01 percentage points; with 20 to 40 cells it reaches 0.05 to 0.1. Equation (2) gives 1.63% and 4.71%, so the two agree within the grid error.

**Example: dilute copper–aluminium**

Consider internal oxidation to Al₂O₃ particles at 1273 K for 600 s. Rough typical inputs are N_s = 10⁻⁴ and D = 2×10⁻⁵ cm²/s = 2000 µm²/s. The alloy has N_B = 10⁻³, and ν = 1.5. Then

s = 10⁻⁴/(1.5×10⁻³) = 0.06667,
X_q = √(2 × 0.06667 × 2000 × 600) µm = 400.0 µm.

Equation (2) gives γ = 0.1806, so

X = 2 × 0.1806 × √(2000 × 600) µm = 395.7 µm.

The difference is 4.3 µm, or 1.10% of the exact depth; s/6 is 1.11%. These digits compare two solutions for the same inputs and don't express how well a real depth is known. To reach 400 µm, the exact front needs 613 s instead of 600 s, because at fixed depth the time grows by the factor (X_q/X)² ≈ 1 + s/3.

**Comparison with neglected effects**

*Solute motion.* Let B have diffusivity D_B = 3×10⁻⁹ cm²/s, and let z now denote γ√(D/D_B). Ahead of the front the solute mole fraction is N_B[1 − erfc(x/2√(D_Bt))/erfc z], which vanishes at the front. Solute lost from this region enriches the layer by a factor α. With X = 2z√(D_Bt), conservation gives

(α − 1)z = ∫ erfc w dw/erfc z, with w from z to ∞.

The integral of erfc is exp(−z²)/√π − z erfc z, so

α = exp(−z²)/(√π z erfc z) ≈ 1 + 1/(2z²) for large z.

The front must now bind α times as much oxygen, so s in (2) becomes s/α. When s is small but still much larger than D_B/D, z² ≈ sD/(2D_B) and α − 1 ≈ D_B/(sD). Depth varies as √s, so the relative loss is about D_B/(2sD), here 0.11%.

This loss grows as s falls. It equals s/6 when s² = 3D_B/D, or s ≈ 0.02 for these diffusivities. Below that, correcting for dissolved oxygen while ignoring solute motion leaves out the larger term.

*Obstruction.* Treat the oxide as dilute impermeable spheres. Around one sphere of radius a in a gradient G, the oxygen field is G(r + a³/2r²)cos θ, which has no normal flux at r = a. Its surface value is (3/2)Ga cos θ. The integral of the gradient over the metal equals that over the whole volume minus the surface integral of N times the outward normal, which is (3/2)G times the sphere volume. At oxide volume fraction f the flux is therefore reduced by the factor 1 − 3f/2, and the depth by about 3f/4. Taking the oxide volume per Al as roughly 1.8 times the volume per Cu atom gives f = 0.18% and a loss of 0.135%. This is an order-of-magnitude figure. The swelling of the layer as Al turns into oxide is of the same order in f and shifts it by a few hundredths of a percentage point, in a direction that depends on whether depth means layer thickness or alloy consumed. Transport along oxide–metal interfaces is also left out.

*Surface exchange.* If the surface supplies a flux k[N_s − N(0)], the quasi-steady law becomes X²/2 + (D/k)X = sDt. A 1% loss at 400 µm needs D/k = 4.0 µm, or k = 0.05 cm/s. A smaller k costs more depth. Its value depends on the gas and the surface and isn't assumed here.

*Oxide stability.* Mass action keeps N_Al N^(3/2) constant where oxide and solution coexist. Suppose precipitation at the surface oxygen level releases a standard free energy E of roughly 4 eV per Al. The residual Al there is exp(−E/k_BT), where k_B is Boltzmann's constant. The oxygen level at the front, relative to N_s, is then [exp(−E/k_BT)/N_B]^(2/3) ≈ 3×10⁻⁹. Setting N(X) = 0 is harmless in this equilibrium estimate. The model also assumes that Al₂O₃ is the only product. Near the oxygen level of coexisting copper and Cu₂O, the ternary oxide CuAlO₂, with ν = 2, can be the more stable phase. If it formed over the outer fraction y of the layer, the quasi-steady law would become X²(1 + y²/3) = 2sDt, a loss of about 4% of the depth for y = 1/2, larger than the correction for dissolved oxygen.

*Inputs.* In the quasi-steady law, depth varies as √(DN_s). Suppose the surface oxygen level is the one set by coexisting copper and Cu₂O. The product then has a rough activation energy of 2.2 eV, and a furnace 5 K too cold costs 3.9% of the depth. At fixed oxygen pressure the temperature dependence is much weaker. A product DN_s that is 20% higher adds 9.5%. Both shifts exceed the 1.1% correction, so a single measured depth with such uncertainties can't reveal it.

**Relation to real material**

Internal oxidation of copper–aluminium is used to make dispersion-strengthened copper. The chosen aluminium content is low; commercial grades typically hold several times more. With three times as much aluminium and the other inputs fixed, s = 0.022 and s/6 = 0.37%. The estimates for solute motion and obstruction become 0.34% and 0.41%, so all three corrections are comparable. Still more aluminium lowers the first and raises the other two. From a little over three times the original content upward, dissolved oxygen is the smallest of the three, as long as the oxide still forms inside the alloy and not as a surface scale.

The process is also applied to powder, where the planar assumption fails once the front depth is comparable with the particle radius. For a sphere of radius R with its front at radius r, the steady oxygen current is 4πDN_s/(1/r − 1/R). Equating it to −4πr²νN_B dr/dt and integrating from r = R to the centre gives

sDt = ∫₀ᴿ (r − r²/R) dr = R²/2 − R²/3 = R²/6.

The planar law would give sDt = R²/2, which is too long by a factor that approaches three for small s. For powder oxidized to its centre, this geometric factor far outweighs the correction for dissolved oxygen when s is small. That correction has its own value in a sphere and isn't given by s/6.

The numerical output below lists the inputs and the main values for the planar example.

Values computed for the example and the checks

```
INPUTS (rough typical values, Cu-Al)
temperature = 1273 K
Al mole fraction = 1.0e-03, O per Al = 1.5
surface oxygen mole fraction = 1.0e-04
oxygen diffusivity = 2.0e-05 cm^2/s = 2000 um^2/s
Al diffusivity = 3.0e-09 cm^2/s
time = 600 s
oxide volume per Al / volume per Cu atom = 1.8
activation energy of D*N_s = 2.2 eV
precipitation energy per Al = 4.0 eV
DEPTHS
capacity ratio s = 0.06667
gamma exact = 0.180596, quasi-steady = 0.182574
quasi-steady depth = 400.00 um
exact depth = 395.67 um
difference = 4.33 um
relative overestimate = 1.0955 %
s/6 = 1.1111 %
s/6 - 13 s^2/360 = 1.0951 %
exact time to quasi-steady depth = 613.22 s
weighted dissolved oxygen m = 0.165222 (1/6 = 0.166667)
dissolved / captured oxygen = 3.315 %
exp(gamma^2) - 1 = 3.315 %
SERIES COEFFICIENTS FROM ROOTS at s = 1e-5
first = 0.166666, second = -0.036111
-13/360 = -0.036111
TABLE: s, gamma, overestimate %, s/6 %
 0.01 0.07059   0.1663   0.1667
 0.03 0.12187   0.4968   0.5000
 0.10 0.22002   1.6319   1.6667
 0.30 0.36988   4.7091   5.0000
 1.00 0.62006  14.0380  16.6667
 3.00 0.91375  34.0348  50.0000
GRID SIMULATION: s, simulated %, exact %
0.1 1.636 1.632
0.3 4.713 4.709
NEGLECTED EFFECTS ON DEPTH
Al motion: loss = 0.112 %
Al motion, estimate D_B/(2 s D) = 0.112 %
oxide volume fraction = 0.180 %
obstruction by oxide: loss = 0.135 %
surface exchange k for 1 % loss = 0.0497 cm/s
front oxygen / surface oxygen = 2.8e-09
furnace 5 K too cold: loss = 3.88 %
D*N_s 20 % higher: gain = 9.54 %
```
